# Spin diffusion length from two nonlocal spin-valve signals

**Question**

I have data for two nonlocal spin valves made on the same kind of nonmagnetic metal wire. In each one a current is driven from a ferromagnetic injector into the wire and taken out at the left end. A second ferromagnet, the detector, sits a distance $L$ to the right of the injector, and its voltage is measured against the far right end of the wire. The signal is the voltage difference between parallel and antiparallel magnets, divided by the current. It is 8 mΩ for $L=300$ nm and 2 mΩ for $L=700$ nm.

I am asked for the spin diffusion length, "assuming simple exponential decay". I wrote $8 = C\,e^{-300/\lambda}$ and got stuck, because I know neither $C$ nor the polarization of the contacts. I also don't see why there should be a signal at all where no current flows, or why its decay should be a plain exponential. Can $\lambda$ be found from these two numbers, and how far can I trust it?

**Answer**

Yes, it can, provided the two devices differ in $L$ alone. The unknown $C$ is then the same in both and drops out of the ratio of the signals. The physics behind $C$ is still worth working out, because it shows when the exponential is justified.

**Why there is a spin signal without a current**

Describe the electrons in the wire by two potentials, $\mu_\uparrow$ and $\mu_\downarrow$, one for each spin, both in volts and with the sign chosen so that positive current flows downhill. Split them into a mean and a difference:

$$m=\frac{\mu_\uparrow+\mu_\downarrow}{2},\qquad s=\frac{\mu_\uparrow-\mu_\downarrow}{2}.$$

The quantity $s$ is the spin accumulation. The wire has resistivity $\rho$ and cross-section $A$, and it is narrow compared with $\lambda$, so one coordinate $x$ is enough. Since the metal is nonmagnetic, each spin carries half the conductivity:

$$I_\uparrow=-\frac{A}{2\rho}\frac{d\mu_\uparrow}{dx},\qquad I_\downarrow=-\frac{A}{2\rho}\frac{d\mu_\downarrow}{dx}.$$

Spin flips move current from the higher potential to the lower one. Let $\gamma(\mu_\uparrow-\mu_\downarrow)=2\gamma s$ be the current per unit length that passes from up to down. In a steady state

$$\frac{dI_\uparrow}{dx}=-2\gamma s,\qquad \frac{dI_\downarrow}{dx}=+2\gamma s .$$

Adding the two equations gives $m''=0$: charge is conserved, and $m$ varies linearly. To the right of the injector no charge current flows, so there $m$ is constant.

Now subtract them. The spin current is $I_\uparrow-I_\downarrow=-(A/2\rho)(2s')=-(A/\rho)s'$, and its derivative must equal $-4\gamma s$. Hence

$$\frac{A}{\rho}\,s''=4\gamma s\quad\Longrightarrow\quad s''=\frac{s}{\lambda^2},\qquad \lambda^2=\frac{A}{4\rho\gamma}.$$

This equation contains no charge current. Spin accumulation spreads by diffusion to both sides of the injector, including the side where the net current is zero. In that region the two spin currents are equal and opposite: electrons of one spin diffuse away from the injector while equally many of the other spin diffuse towards it.

**The amplitude at the injector**

Put the injector at $x=0$. In a wire whose ends are many $\lambda$ away, the solution that dies out on both sides is $s=s_0e^{-|x|/\lambda}$. Just to the right of the injector the spin current is

$$-\frac{A}{\rho}s'(0^+)=\frac{A}{\rho\lambda}s_0=\frac{s_0}{R_N},\qquad R_N=\frac{\rho\lambda}{A}.$$

By symmetry an equal amount flows away to the left, so the contact must supply $2s_0/R_N$.

How much it does supply depends on the contact. Let its conductances for the two spins be $G_\uparrow$ and $G_\downarrow$, with $G=G_\uparrow+G_\downarrow=1/R_c$ and polarization $P=(G_\uparrow-G_\downarrow)/G$. I assume that the ferromagnet has a single potential $V$, that is, no spin accumulation of its own. The currents into the wire are $G_\uparrow(V-m-s)$ and $G_\downarrow(V-m+s)$. Their sum $I$ and difference $J$ are

$$I=G(V-m)-PGs,\qquad J=PG(V-m)-Gs .$$

The first equation gives $G(V-m)=I+PGs$. Inserting this in the second,

$$J=PI-(1-P^2)Gs. \tag{1}$$

The first term is the injected spin current. The second is spin that leaks back into the ferromagnet. For a tunnel contact of high resistance, $G$ is small and the leak can be dropped. Then $2s_0/R_N=PI$, or

$$s_0=\tfrac12 P I R_N .$$

**What the detector reads**

The detector is a contact of the same kind that draws no net current. Setting $I=0$ in the sum equation gives $V=m+Ps$. Reversing its magnetization exchanges $G_\uparrow$ and $G_\downarrow$, which changes the sign of $P$ and gives $V=m-Ps$. The far right end of the wire, where $s$ has died out, sits at the same constant $m$. The measured voltages are therefore $+Ps(L)$ and $-Ps(L)$, and their difference divided by the injected current is

$$\Delta R=\frac{2P\,s(L)}{I}=P^2R_N\,e^{-L/\lambda}. \tag{2}$$

This is your exponential, with $C=P^2R_N$. One factor of $P$ comes from injection and one from detection. The factor 2 from the difference of the two readings cancels the $\tfrac12$ from the spin current splitting to two sides.

**Solving for $\lambda$**

Write (2) for both devices and divide. With the same $P$, $\rho$, $A$ and $\lambda$ in both, the prefactor cancels:

$$\frac{\Delta R_1}{\Delta R_2}=\frac{e^{-L_1/\lambda}}{e^{-L_2/\lambda}}=e^{(L_2-L_1)/\lambda}.$$

Take the natural logarithm and solve:

$$\lambda=\frac{L_2-L_1}{\ln(\Delta R_1/\Delta R_2)}=\frac{400\ \text{nm}}{\ln 4}=\frac{400\ \text{nm}}{1.3863}=288.5\ \text{nm}.$$

So $\lambda\approx 289$ nm. You can check this without a calculator. A factor of 4 is two halvings, and they take 400 nm, so the signal halves every 200 nm. The distance for a fall by a factor $e$, which is larger than 2, must be somewhat longer than that.

Two conventions drop out of this result. If "signal" meant half the parallel-antiparallel difference, both numbers would change by the same factor and $\lambda$ would stay the same. Likewise, measuring $L$ between contact edges instead of centres shifts both separations equally if the contacts are the same, and $L_2-L_1$ is unchanged.

**The constant you were missing**

With $\lambda$ known, your first equation gives $C$:

$$C=8\ \text{mΩ}\times e^{300/288.54}=8\ \text{mΩ}\times e^{1.0397}=22.63\ \text{mΩ}.$$

This is the signal extrapolated to zero separation. To get a polarization from it you need the wire as well, and the contacts must be resistive, since $C=P^2R_N$ holds only then; contacts that leak spin need a larger $P$ for the same signal (see (3) below). Take round model values, $\rho=30$ Ω nm and $A=5000$ nm². Then

$$R_N=\frac{30\times288.54}{5000}\ \Omega=1.731\ \Omega,\qquad P=\sqrt{\frac{0.02263}{1.731}}=0.114 .$$

Unlike $\lambda$, this number does depend on the conventions. If your 8 and 2 mΩ were half-differences, $P^2$ would be twice as large.

As a check on the derivation, I solved a resistor network numerically. It has two spin channels joined by spin flips, two ferromagnetic contacts of 1000 Ω each, and a current drain at the left end, with no exponential put in. It gives 7.986 mΩ at 300 nm and 1.997 mΩ at 700 nm, from which the two-point formula recovers 288.54 nm. The small shortfall from 8 and 2 mΩ is the leak in (1), which the next part works out.

**When the decay is not a plain exponential**

If the contacts are not resistive enough, both ferromagnets drain spin from the wire. Equation (1) covers this case too. Let $e=e^{-L/\lambda}$ for short, and let $s_1$ and $s_2$ be the accumulation at injector and detector. A spin current $J$ fed in at one point produces $\tfrac12R_NJ$ there and $\tfrac12R_NJe$ at the other contact. The injector supplies $J_1=PI-(1-P^2)Gs_1$, and the detector, with no net current, supplies $J_2=-(1-P^2)Gs_2$. Define

$$k=\frac{(1-P^2)R_N}{2R_c},\qquad a=\tfrac12PIR_N .$$

Adding the contributions of both contacts at each position gives

$$s_1=a-ks_1-ke\,s_2,\qquad s_2=ae-ke\,s_1-ks_2,$$

or, with the unknowns collected on the left,

$$(1+k)s_1+ke\,s_2=a,\qquad ke\,s_1+(1+k)s_2=ae .$$

Multiply the second equation by $(1+k)$, the first by $ke$, and subtract. The $s_1$ terms cancel, and the right side is $ae(1+k)-ake=ae$. Thus

$$s_2=\frac{ae}{(1+k)^2-k^2e^2},\qquad \Delta R=\frac{2Ps_2}{I}=\frac{P^2R_N\,e^{-L/\lambda}}{(1+k)^2-k^2e^{-2L/\lambda}}. \tag{3}$$

For $R_c=1$ Ω and the wire above, $k=0.854$, and (3) gives 2.390 mΩ at 300 nm. The network gives the same to within 0.0001 mΩ. The leak has cost more than two thirds of the signal.

There are two limits.

- *Resistive contacts*, $R_c\gg R_N$. Then $k\to0$ and (3) returns to (2). For 1000 Ω, $k$ is about $0.0009$, and the factor $1/(1+k)^2$ lowers the signal by about 0.2 percent, as seen in the network.
- *Low contact resistance*, with $k$ so large that $k(1-e^2)\gg1$. The denominator becomes $k^2(1-e^2)$. Since $e/(1-e^2)=1/(e^{-1}-e)$, where $e^{-1}$ stands for $e^{+L/\lambda}$,

$$\Delta R\approx\frac{P^2R_N}{2k^2\sinh(L/\lambda)} .$$

A loss of signal does not by itself spoil the exponential. The factor $(1+k)^2$ is the same for both devices and cancels in the ratio. What changes the shape is the term $k^2e^{-2L/\lambda}$, and this fades when $L$ is well above $\lambda$. Your shorter device has $L_1/\lambda\approx1.04$, so it is the one at risk.

In the second limit your data must satisfy

$$\frac{\sinh(700\ \text{nm}/\lambda)}{\sinh(300\ \text{nm}/\lambda)}=4,$$

which has to be solved numerically and gives $\lambda=325.9$ nm. The answer is longer for a clear reason. The logarithmic slope of $1/\sinh(L/\lambda)$ is $-\coth(L/\lambda)/\lambda$, which is steeper than $-1/\lambda$. For a given $\lambda$ the sinh law falls faster, so a longer $\lambda$ is needed to match the same observed fall.

The network with 0.003 Ω contacts and this $\lambda$ gives a signal ratio of 3.996. The small difference from 4 is what (3) predicts for the finite $k$. Contacts this good also strain the assumption that the ferromagnets hold no spin accumulation, so read 326 nm as the limit of this model and not as a value for a real metallic contact.

**How much to trust the number**

*Random errors.* From $\lambda=(L_2-L_1)/\ln r$ with $r=\Delta R_1/\Delta R_2$, a small change in $r$ gives

$$\frac{d\lambda}{\lambda}=-\frac{1}{\ln r}\,\frac{dr}{r}.$$

If each signal has an independent relative error $\varepsilon$, the ratio has relative error $\sqrt2\,\varepsilon$, and

$$\delta\lambda=\frac{\lambda\sqrt2\,\varepsilon}{\ln r}.$$

For $\varepsilon=5$ percent this is $288.5\times0.0707/1.386=14.7$ nm. Random sampling of the two signals gives 14.9 nm, so the first-order formula is good enough here. With such errors, and exact separations, you should quote $289\pm15$ nm. An independent error of 10 nm in each $L$ would add $288.5\times\sqrt2\times10/400\approx10$ nm in quadrature, for about 18 nm in total. The $\ln r$ in the denominator also shows why two nearly equal separations are a poor choice: $r$ is then close to 1 and the error grows large.

*A background.* In the model the parallel and antiparallel readings are equal and opposite. Real readings may sit on a common offset, which cancels in their difference but not in a ratio of raw readings. Suppose that 1 mΩ of your 8 and 2 mΩ were such an offset, the same in both devices. (Unequal offsets can shift $\lambda$ either way: 1 and 0 mΩ would give $400\ \text{nm}/\ln3.5=319$ nm.) The true signals would be 7 and 1 mΩ, and $\lambda=400\ \text{nm}/\ln7=205.6$ nm. This error is much larger than the random one, so make sure that your numbers really are differences.

*A third device.* Two points determine two unknowns and leave nothing to test the law with. Consider first a device at 500 nm. That is the midpoint of your separations, so the exponential predicts the geometric mean, $\sqrt{8\times2}=4.00$ mΩ. The sinh law through the same two points gives 3.82 mΩ, and the exponential with a 1 mΩ offset gives $1+\sqrt{7\times1}=3.65$ mΩ.

With 5 percent errors, the new reading is uncertain by 0.20 mΩ. The predicted 4.00 mΩ inherits $5/\sqrt2\approx3.5$ percent, or 0.14 mΩ, from the two old ones. Together that is about 0.25 mΩ, while the differences you want to see are only 0.18 mΩ for the sinh law and 0.35 mΩ for the offset. One extra device of that quality at the midpoint would not settle the matter, because there all three laws are held close together by the two old points. A device outside the range does better. At 100 nm the exponential predicts 16.0 mΩ and the sinh law 27.1 mΩ, against a combined error of about 9 percent, provided the contacts are still narrow compared with $L$. At 1100 nm the exponential predicts 0.50 mΩ and the offset case 1.14 mΩ, against about 12 percent. Measuring the contact resistance is more direct: if it is well above $R_N$, (2) is justified. A small contact resistance does not by itself establish the sinh law, because spin accumulation inside the ferromagnets, left out here, also limits the leak. Taking the parallel-antiparallel difference removes any offset that does not depend on the magnetization directions.

For the exercise as set, the decay law is given and the answer is 289 nm. For the experiment, that value holds if the contacts are resistive compared with $R_N$, the wire continues for at least a few $\lambda$ beyond the contacts on both sides, the background has been removed, and the two devices are alike in everything except $L$. The numerical output below lists the main values used here.

## Table of computed values

```
separations: 300 and 700 nm
signals: 8.000 and 2.000 mohm
ln(R1/R2): 1.3863
spin diffusion length, exponential law: 288.54 nm
distance over which signal halves: 200.0 nm
L1/lambda and L2/lambda: 1.0397 and 2.4260
signal extrapolated to L = 0: 22.63 mohm
predicted signal at 500 nm: 4.000 mohm
model resistivity: 30 ohm nm
model cross-section: 5000 nm^2
spin resistance R_N: 1.731 ohm
contact polarization P: 0.1143
network, tunnel contact resistance: 1000 ohm
network signal at L1: 7.986 mohm
network signal at 500 nm: 3.993 mohm
network signal at L2: 1.997 mohm
lambda recovered from network: 288.54 nm
intermediate contact resistance: 1.0 ohm
leakage parameter k there: 0.8543
signal at L1 there, formula: 2.3900 mohm
signal at L1 there, network: 2.3901 mohm
lambda from same data, sinh law: 325.9 nm
sinh-law signal at 500 nm: 3.822 mohm
low contact resistance in network: 0.003 ohm
network signal ratio L1 to L2 there: 3.996
assumed relative error of each signal: 5 percent
error of lambda, first order: 14.7 nm
error of lambda, sampled: 14.9 nm
assumed common background: 1.0 mohm
lambda after removing background: 205.6 nm
reading at 500 nm with background: 3.646 mohm
```
